\section*{Why S-shaped conduction forms filaments and N-shaped conduction forms field domains}

\section*{Question}

Two conductors are each biased where their current density $j$ falls as the field $E$ rises. One has an S-shaped characteristic, with several currents possible at one field. The other has an N-shaped characteristic, with several fields possible at one current. Both have $dj/dE<0$. Why does the first tend to split into regions of high and low current lying side by side, and the second into regions of high and low field lying in series?

\section*{Mechanism: what neighbouring regions share}

A negative slope describes a sequence of steady states. Stability concerns a small departure from one of them, and neighbouring regions constrain that departure differently according to how they are arranged.

Regions side by side across the current lie between the same equipotentials, so they share one field. Regions in series carry the same current, so they share one current density.

Take a conductor heated by its own current, whose conductivity rises with temperature. A stripe along the current that becomes slightly hot draws more current at the shared field, and its heating $jE$ increases. If this gain exceeds the extra heat loss, the stripe runs away. A slice across the current that becomes slightly hot needs less field to carry the shared current, so its heating falls and it cools.

Now take a semiconductor in which a high field transfers electrons to states of low mobility. A slice with slightly too much field loses mobility, and must take still more field to carry the shared current. A stripe with too many slow electrons sees an unchanged field, and its population relaxes back.

It remains to show why the first behaviour belongs to an S and the second to an N.

\section*{Formula: two growth rates and one slope}

Let one internal variable $a$, such as temperature or valley population, describe the local state:
\begin{equation}
j=j(E,a),\qquad \partial_t a=f(E,a)+D\nabla^2a .
\end{equation}
Subscripts denote partial derivatives, and $g=j_E>0$ is the differential conductivity at frozen $a$. The dependence of $j$ on space charge is neglected, which requires long wavelengths. The steady state is uniform, with $f=0$.

\subsection*{Transverse: one field}

For a perturbation $\delta a\propto e^{i\mathbf k\cdot\mathbf r}$, the curl-free field perturbation points along $\mathbf k$. If $\mathbf k$ is perpendicular to the current, the field component along the current is unchanged, and so is $|\mathbf E|$ to first order. Hence $\partial_t\delta a=(f_a-Dk^2)\,\delta a$, with the long-wave rate
\begin{equation}
\lambda_\perp=f_a .
\end{equation}

\subsection*{Longitudinal: one current density}

The total current, including displacement current, has no divergence. A non-uniform longitudinal perturbation therefore leaves it unchanged. If dielectric relaxation is fast, the displacement part is negligible and
\begin{equation}
0=\delta j=g\,\delta E+j_a\,\delta a
\quad\Rightarrow\quad \delta E=-\frac{j_a}{g}\,\delta a .
\end{equation}
Inserting this in $\partial_t\delta a=f_a\delta a+f_E\delta E$ gives, at long wavelength,
\begin{equation}
\lambda_\parallel=f_a-\frac{f_Ej_a}{g}.
\end{equation}

\subsection*{The static slope}

Along the static curve $f=0$, so $f_E\,dE+f_a\,da=0$ and $da/dE=-f_E/f_a$. Therefore
\begin{equation}
\frac{dj}{dE}=g+j_a\frac{da}{dE}
=\frac{g}{f_a}\left(f_a-\frac{f_Ej_a}{g}\right)
=g\,\frac{\lambda_\parallel}{\lambda_\perp}.
\label{slope}
\end{equation}
Since $g>0$, a negative slope means that one rate is positive and the other negative. The way the curve reached that slope tells which.

Start on an ordinary branch where both rates are negative. An S turns back where $dE/dj=\lambda_\perp/(g\lambda_\parallel)$ passes through zero. There $\lambda_\perp$ changes sign, and beyond the knee $\lambda_\perp>0>\lambda_\parallel$: transverse perturbations grow, giving filaments. An N turns over where $dj/dE$ passes through zero. There $\lambda_\parallel$ changes sign, and beyond the peak $\lambda_\parallel>0>\lambda_\perp$: longitudinal perturbations grow, giving domains.

A positive slope is no proof of stability, because it also results when both rates are positive. With several slow variables, (\ref{slope}) need not hold in this form.

\subsection*{Slow dielectric relaxation}

Keeping the displacement current, with permittivity $\varepsilon$, the longitudinal equations are
\begin{equation}
\frac{d}{dt}\begin{pmatrix}\delta E\\ \delta a\end{pmatrix}
=\begin{pmatrix}-g/\varepsilon&-j_a/\varepsilon\\ f_E&f_a\end{pmatrix}
\begin{pmatrix}\delta E\\ \delta a\end{pmatrix}.
\label{matrix}
\end{equation}
The determinant is $-gf_a/\varepsilon+f_Ej_a/\varepsilon=-(g/\varepsilon)\lambda_\parallel$, and the trace is $\lambda_\perp-g/\varepsilon$. For the N branch the determinant is negative, so one eigenvalue is positive whatever $\varepsilon$ is. For the S branch it is positive, and longitudinal stability also needs a negative trace, $\lambda_\perp\varepsilon/g<1$. The S rule thus assumes that charge relaxes faster than the internal variable runs away.

\subsection*{Oblique perturbations}

Let $\theta$ be the angle between $\mathbf k$ and the current, and write $\mathbf j=s\mathbf E$ with $s=j/E$. A field perturbation of size $e$ along $\mathbf k$ changes $|\mathbf E|$ by $e\cos\theta$. Since $g=s+Es_E$, current conservation along $\mathbf k$ reads
\begin{equation}
se+\cos\theta\,[(g-s)e\cos\theta+j_a\delta a]=0 .
\end{equation}
Solving for $e$ and inserting $\delta|\mathbf E|=e\cos\theta$ in the equation for $a$ gives
\begin{equation}
\lambda(\theta)=f_a-\frac{f_Ej_a\cos^2\theta}{g\cos^2\theta+s\sin^2\theta}.
\label{angle}
\end{equation}
For $s,g>0$ this runs monotonically from $\lambda_\parallel$ at $0^\circ$ to $\lambda_\perp$ at $90^\circ$, so the two pure cases are the extremes.

\subsection*{What the circuit can hold}

Let the sample have length $L$, width $W$ and thickness $d$, in series with a resistor $R$ and a fixed source. A uniform perturbation obeys $L\,\delta E+RWd\,(g\,\delta E+j_a\delta a)=0$. With $r=RWdg/L$, this gives $\delta E=-[r/(1+r)](j_a/g)\delta a$, and the uniform growth rate is
\begin{equation}
\lambda_0=\frac{\lambda_\perp+r\lambda_\parallel}{1+r}.
\end{equation}
On the S branch it is negative if $r>\lambda_\perp/|\lambda_\parallel|$, which by (\ref{slope}) means $R>|dV/dI|$. On the N branch the inequality is reversed: the source must be stiff in voltage.

Neither remedy stops the non-uniform mode. A transverse mode of zero mean leaves the total current unchanged to first order, and a longitudinal one leaves the voltage unchanged, so the circuit does not respond. Diffusion can stop the filament. With no flux through the side edges, the longest transverse mode has $k=\pi/W$, and it grows if
\begin{equation}
W>W_c=\pi\sqrt{D/\lambda_\perp}.
\end{equation}

\section*{Number: a threshold-switch bridge}

Consider a planar bridge with rough parameters of NbO$_2$-type threshold switches: $d=20$ nm, $W=180$ nm, $L=200$ nm, on $t=30$ nm of oxide above a substrate at $T_0=300$ K. Conduction is of Poole--Frenkel type,
\begin{equation}
\sigma=\sigma_0\exp\left[-\frac{U-\beta\sqrt E}{k_BT}\right],\qquad
\beta=\sqrt{\frac{e^3}{\pi\varepsilon}},
\end{equation}
with $\sigma_0=500$ S/cm, $U=0.25$ eV and relative permittivity 45. The temperature obeys
\begin{equation}
C\,\partial_tT=\sigma E^2-h(T-T_0)+\kappa\nabla^2T ,
\end{equation}
with $C=3$ J/(cm$^3$\,K) and $\kappa=1$ W/(m\,K). The loss coefficient combines the oxide, of conductivity $\kappa_o=1.4$ W/(m\,K), with the mean temperature rise inside a uniformly heated film cooled from below: $1/h=dt/\kappa_o+d^2/(3\kappa)$. The thermal length is
\begin{equation}
\ell=\sqrt{\kappa/h}=\sqrt{428.6+133.3}\ \text{nm}=23.7\ \text{nm},
\end{equation}
and the thermal time, neglecting heat stored in the oxide, is $C/h=1.69$ ns.

For the rates, define
\begin{equation}
A=\frac{(T-T_0)(U-\beta\sqrt E)}{k_BT^2},\qquad
\gamma=1+\frac{\beta\sqrt E}{2k_BT}.
\end{equation}
Differentiation gives $\sigma_T=\sigma(U-\beta\sqrt E)/(k_BT^2)$ and $g=\gamma\sigma$. In the steady state $\sigma E^2=h(T-T_0)$, so $\sigma_TE^2=hA$ and $\lambda_\perp=(h/C)(A-1)$. Also $f_E=(j+Eg)/C=j(1+\gamma)/C$ and $j_T=\sigma_TE$, so $f_Ej_T/g=(h/C)A(1+\gamma)/\gamma$. Subtracting,
\begin{equation}
\lambda_\parallel=\frac hC\left[A-1-A-\frac A\gamma\right]
=-\frac hC\left(1+\frac A\gamma\right).
\end{equation}
The longitudinal rate is negative at every heated steady state with a positive barrier.

Cooling by the end electrodes is neglected, so that the steady state is uniform. Solving its heat balance numerically puts the lower knee at 359 K and 6.04 V. At 420 K, beyond the knee, it gives 0.284 MV/cm, or 5.68 V, and 27.1 $\mu$A. There $\beta\sqrt E=0.0603$ eV, $A=1.498$ and $\gamma=1.833$, so
\begin{align}
\lambda_\perp&=0.498/(1.686\ \text{ns})=0.295\ \text{ns}^{-1},\\
\lambda_\parallel&=-1.817/(1.686\ \text{ns})=-1.078\ \text{ns}^{-1}.
\end{align}
With $g=4.85$ S/cm, (\ref{slope}) gives $dj/dE=-17.7$ S/cm. At $45^\circ$, (\ref{angle}) gives $-h/C$: the perturbation does not change the heating, and the bare loss remains. Dielectric relaxation takes $\varepsilon/g=0.82$ ps, far less than $1/\lambda_\perp$.

The critical width is $W_c=\pi\ell/\sqrt{A-1}=106$ nm, below the actual 180 nm. The longest mode therefore grows, at $0.498-(\pi\ell/W)^2=0.326$ in units of $h/C$. A ballast above $L/(Wd|dj/dE|)=31$ k$\Omega$ holds the uniform mode but not this one.

To find the end state, the heat equation across the width was integrated numerically at fixed total current, from a 1 K cosine perturbation. With no heat leaving through the side edges, a filament forms against one of them, with a peak of 619 K and a coldest point of 316 K. Its peak current density is 4.3 times the mean, and the voltage falls from 5.68 to 4.89 V.

The fall has a general reason within this model. Let angle brackets denote the average over the width. The steady balance is $h\langle T-T_0\rangle=E\langle j\rangle$, with $\langle j\rangle$ fixed. If $E$ were not below its uniform value, $\langle T\rangle$ would not be either. But $j$ increases with $E$ and $T$, and is convex in $T$ while $k_BT<(U-\beta\sqrt E)/2$. The average of $j$ over an uneven profile would then exceed its fixed value, a contradiction.

\subsection*{The real bridge}

The parameters are rough. The estimate does not cover a device that passes current vertically between its electrodes, which then cool the current path directly. End electrodes of a planar bridge that stay near $T_0$ also cool the adjoining film. The cold ends need more field to carry the shared current, which raises the voltage. They also hold the temperature perturbation near zero, so it varies along the current as well as across it, and the filament grows more slowly. In a bridge this short, the voltages, ballast, critical width and growth rates above are therefore only rough guides. Heat stored in the oxide slows the growth further, without moving its threshold. In the planar bridge, heat also spreads sideways in the oxide. If the oxide ended at the side edges of the film, replacing the oxide resistance factor $t/\kappa_o$ by $\tanh(kt)/(k\kappa_o)$ would raise the loss of the longest mode by 6.7\%, and lower its growth rate from 0.326 to about 0.26. Oxide that extends beyond the film also cools its edges. The steady state is then hotter in the middle and carries more current there, and the one-sided mode can grow much more slowly or not at all. The filament computed above thus illustrates the mechanism under no-flux edges; it does not predict the position or strength of a filament in a real bridge. The model's upper knee, at 2055 K, has no physical use, since NbO$_2$ becomes metallic near 1100 K (a rough value); the computed filament stays below that.

Stray capacitance $C_p$ matters too. Under an ideal current source it replaces $\varepsilon$ in (\ref{matrix}) by $C_pL/(Wd)$ for the uniform mode, neglecting the bridge's own capacitance. Stability then needs $C_p<Wdg/(L\lambda_\perp)\approx30$ fF. A finite ballast $R$ adds $1/R$ to the conductance $Wdg/L$ that damps the voltage, which multiplies this limit by $1+1/r$. Since the ballast must also satisfy $r>\lambda_\perp/|\lambda_\parallel|$, the factor is below 5 here. Wiring of a picofarad would therefore break the condition for any ballast, and the uniform state could not be held by ballast alone.

\section*{Number: the N-shaped counterpart}

For n-type GaAs, let $a=p$ be the fraction of electrons in slow upper valleys:
\begin{equation}
j=eN\bar\mu E,\quad \bar\mu=\mu_1(1-p)+\mu_2p,\quad
\partial_tp=\frac{p_0(E)-p}{\tau},\quad p_0=\frac{x^4}{1+x^4},
\end{equation}
where $x=E/(4\ \text{kV/cm})$. Rough parameters are $N=10^{15}$ cm$^{-3}$, $\mu_1=8000$ and $\mu_2=800$ cm$^2$/(V\,s), and $\tau=1$ ps. Here $f_p=-1/\tau$, $f_E=4p(1-p)/(E\tau)$, $j_p=-eN(\mu_1-\mu_2)E$ and $g=eN\bar\mu$. Thus $\lambda_\perp=-1/\tau$ and
\begin{equation}
\lambda_\parallel=\frac1\tau\left[-1+4p(1-p)\frac{\mu_1-\mu_2}{\bar\mu}\right].
\end{equation}
At 6 kV/cm, $p=0.835$ and $\bar\mu\approx1990$ cm$^2$/(V\,s), so $\lambda_\parallel=+0.996$ ps$^{-1}$ while $\lambda_\perp=-1$ ps$^{-1}$: the signs are exchanged.

With the relative permittivity set to 12.9 in the model, dielectric relaxation takes 3.59 ps, slower than valley transfer. The positive eigenvalue of (\ref{matrix}) is therefore smaller, 0.189 ps$^{-1}$, but still positive.

A 20 $\mu$m ring at a fixed mean field of 6 kV/cm was then integrated numerically with drift, diffusion (200 cm$^2$/s) and Poisson's equation, letting $p$ relax locally. It separates into regions reaching about 13 and 1.5 kV/cm. These values depend on letting $p$ relax at a fixed position: if the two valley populations drift with their own mobilities, they become about 16 and 1.8 kV/cm. The peak depends on the assumed $\mu_2$, which makes the current rise again above 8.9 kV/cm. In real GaAs the velocity does not rise again in this range but levels off near $10^7$ cm/s (a rough value). A velocity curve that saturates there gives a domain field more than twice as high in the same ring, so these numbers illustrate the splitting and do not predict the field in a real Gunn domain.
